# Choosing a surface-roughness spectrum for channel transport from line scans: a numerical check

```python
# Result under test: for an isotropic rough surface with autocovariance C(r),
#   S2(k) = -2 * integral_k^inf S1'(q) / sqrt(q^2 - k^2) dq,
# S1(q): spectrum of a line cut (nm^3), S2(k): surface spectrum (nm^4).
# A Lorentzian S1 must return S2 proportional to (1 + k^2 lam^2)^(-3/2).
# rms: rms height, lam: correlation length of C = rms^2 exp(-r/lam),
# pix: sampling step. Lengths in nm, wave numbers in 1/nm, energies in eV.
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import curve_fit
from scipy.special import gamma, j0, k1

rms, lam, pix = 0.25, 1.5, 0.2


def profile(q):
    return 2 * rms**2 * lam / (1 + (q * lam)**2)


def surface(k):
    return 2 * np.pi * rms**2 * lam**2 / (1 + (k * lam)**2)**1.5


def abel_nodes(q, v):
    """Inverse Abel transform at k = q[0]; v linear in q^2 between nodes,
    falling as q^-2 beyond the last node. Returns total and tail part."""
    k, top = q[0], q[-1]
    s = np.sqrt(np.maximum(q**2 - k**2, 0))
    body = 4 * np.sum((v[:-1] - v[1:]) / (s[:-1] + s[1:]))
    th = np.arcsin(k / top)
    tail = 2 * v[-1] * top**2 / k**3 * (th - np.sin(th) * np.cos(th))
    return body + tail, tail


def invert(spectrum, k, top, n=400):
    """Same transform for a callable, nodes uniform in sqrt(q^2-k^2)."""
    s = np.linspace(0, np.sqrt(top**2 - k**2), n + 1)
    q = np.sqrt(k**2 + s**2)
    return abel_nodes(q, spectrum(q))


# --- analytic pair against its definitions, and the inversion itself
for w in (0.3, 1.0, 3.0):
    line = quad(lambda x: 2 * rms**2 * np.exp(-x / lam), 0, np.inf,
                weight='cos', wvar=w)[0]
    hank = quad(lambda r: 2 * np.pi * rms**2 * r * np.exp(-r / lam)
                * j0(w * r), 0, 60, limit=500)[0]
    cut = quad(lambda p: surface(np.hypot(w, p)), 0, np.inf)[0] / np.pi
    assert np.isclose(line, profile(w), rtol=1e-5)
    assert np.isclose(hank, surface(w), rtol=1e-4)
    assert np.isclose(cut, line, rtol=1e-5)
    assert np.isclose(invert(profile, w, 100, 20000)[0], hank, rtol=2e-4)
variance = quad(lambda k: k * surface(k), 0, np.inf)[0] / (2 * np.pi)
assert np.isclose(variance, rms**2, rtol=1e-5)

# a Lorentzian used as a surface spectrum has log-divergent variance


def lorentz2d(k):
    return 2 * np.pi * rms**2 * lam**2 / (1 + (k * lam)**2)


gain = quad(lambda t: np.exp(2 * t) * lorentz2d(np.exp(t)),
            np.log(1e2), np.log(1e4))[0] / (2 * np.pi)
assert np.isclose(gain, rms**2 * np.log(100), rtol=1e-3)

# exponent rises by one half for the whole power family (unit length)
for nu in (0.75, 1.0, 2.0):
    got = invert(lambda q: (1 + q * q)**(-nu), 0.7, 2000, 200000)[0]
    want = (2 * np.sqrt(np.pi) * gamma(nu + 0.5) / gamma(nu)
            * (1 + 0.7**2)**(-nu - 0.5))
    assert np.isclose(got, want, rtol=2e-4)

# a positive line spectrum that no isotropic surface can have
forbidden = invert(lambda q: q**2 / (1 + q**2)**2, 0.1, 2000, 200000)[0]
assert forbidden < 0

# --- discretization errors (unit length, S1 = 2/(1+q^2), k = 1)
exact = 2 * np.pi / 2**1.5
zeta = float(mpmath.zeta(-0.5))
err_q, law_q = [], []
for h in (1e-3, 2.5e-4):
    q = 1 + h * np.arange(int(200 / h))
    err_q.append(abel_nodes(q, 2 / (1 + q**2))[0] - exact)
    law_q.append(4 * zeta * 0.5 * (2 * h)**1.5)
order_q = np.log(err_q[0] / err_q[1]) / np.log(4)
assert abs(err_q[1] / law_q[1] - 1) < 0.03
assert abs(order_q - 1.5) < 0.05
err_s = [invert(lambda q: 2 / (1 + q**2), 1.0, 200, n)[0] - exact
         for n in (4000, 8000)]
order_s = np.log2(err_s[0] / err_s[1])
assert abs(order_s - 2) < 0.15

# --- carriers: Si(100) lower ladder, rough textbook mass and permittivity;
# model layer of zero thickness with all carriers in one subband, even at
# 300 K (a real layer screens less and also fills higher subbands)
mass, valleys, density, temp = 0.19, 2, 0.1, 300.0
eps_mean = (11.7 + 3.9) / 2
h2m = const.hbar**2 / (mass * const.m_e) / const.e * 1e18
kf = np.sqrt(4 * np.pi * density / (2 * valleys))


def transport(spectrum, k):
    """Angular mean of (1-cos) S2 at momentum transfer 2k sin(phi/2)."""
    phi = (np.arange(400) + 0.5) * np.pi / 400
    return np.mean((1 - np.cos(phi)) * spectrum(2 * k * np.sin(phi / 2)))


# --- line-scan processing
npt = 512
win = 0.5 * (1 - np.cos(2 * np.pi * np.arange(npt) / npt))
qall = 2 * np.pi / (npt * pix) * np.arange(npt // 2 + 1)
dealias = np.sinc(qall * pix / (2 * np.pi))**2
edges = np.geomspace(1.5 * qall[1], 10.0, 18)
groups = [np.where((qall >= a) & (qall < b))[0]
          for a, b in zip(edges[:-1], edges[1:])]
groups = [g for g in groups if len(g)]
qbin = np.array([np.sqrt(np.mean(qall[g]**2)) for g in groups])
kout = np.array([0.3, 0.5, 0.8, 1.2, 2.0, 3.0, 4.0, 5.0])
iraw = int(np.argmin(abs(qall - 3.0)))
jraw = int(np.searchsorted(qall, 10.0))

# aliasing of a q^-2 tail: explicit sum over images against closed form
images = 4.0 + 2 * np.pi / pix * np.arange(-20000, 20001)
assert np.isclose(np.sum(images**-2.0) * 16,
                  1 / np.sinc(4.0 * pix / (2 * np.pi))**2, rtol=1e-4)


def exponent(x, y):
    """Fit y = A (1 + x^2 l^2)^(-p); returns p and l."""
    fit = curve_fit(lambda t, a, b, p: a - p * np.log1p((t * np.exp(b))**2),
                    x, np.log(y), p0=[np.log(y[0]), 0.2, 1.2],
                    sigma=1 / x, maxfev=5000)[0]
    return fit[2], np.exp(fit[1])


def analyse(periodogram):
    """Recovered S2(kout), surface p and l, profile p and l, W, raw S2."""
    s = periodogram * dealias
    sbin = np.array([np.mean(qall[g]**2 * s[g]) / np.mean(qall[g]**2)
                     for g in groups])
    spline = CubicSpline(np.log(qbin), np.log(sbin))

    def smooth(q):
        return np.exp(spline(np.log(q)))

    rec = np.array([invert(smooth, k, qbin[-1])[0] for k in kout])
    kk = np.geomspace(qbin[0], 2 * kf, 25)
    sk = np.array([invert(smooth, k, qbin[-1])[0] for k in kk])
    weight = transport(lambda q: np.interp(q, kk, sk), kf)
    raw = abel_nodes(qall[iraw:jraw], s[iraw:jraw])[0]
    return np.concatenate([rec, exponent(kout, rec), exponent(qbin, sbin),
                           [weight, raw]])


# exact expected periodogram from the covariance: aliasing and leakage in
lag = np.arange(-npt + 1, npt)
overlap = np.correlate(win, win, 'full') / np.sum(win**2)
expected = pix * (np.cos(np.outer(qall, lag * pix))
                  @ (rms**2 * np.exp(-abs(lag) * pix / lam) * overlap))
ialias = int(np.argmin(abs(qall - 8.0)))
alias_excess = expected[ialias] / profile(qall[ialias]) - 1
det = analyse(expected)
w_true = transport(surface, kf)
bias = np.max(abs(det[:8] / surface(kout) - 1))
assert bias < 0.03
assert abs(det[8] - 1.5) < 0.05 and abs(det[10] - 1) < 0.04
assert abs(det[12] / w_true - 1) < 0.03

# random surfaces built from the real-space covariance
size, nsurf = 1024, 40
rng = np.random.default_rng(7)
d = np.minimum(np.arange(size), size - np.arange(size)) * pix
cov = rms**2 * np.exp(-np.hypot(d[:, None], d[None, :]) / lam)
power = np.fft.rfft2(cov).real
assert power.min() > -1e-9 * power.max()
root = np.sqrt(np.maximum(power, 0))
scans, heights2 = [], []
for _ in range(nsurf):
    noise = rng.standard_normal((size, size))
    z = np.fft.irfft2(root * np.fft.rfft2(noise), s=(size, size))
    heights2.append(np.mean(z**2))
    seg = z.reshape(-1, npt)
    seg = seg - (seg @ win / win.sum())[:, None]
    amp = np.fft.rfft(seg * win, axis=1)
    scans.append(pix * np.mean(abs(amp)**2, axis=0) / np.sum(win**2))
scans = np.array(scans)
full = analyse(scans.mean(axis=0))
loo = np.array([analyse((scans.sum(axis=0) - p) / (nsurf - 1))
                for p in scans])
se = np.sqrt((nsurf - 1) / nsurf * np.sum((loo - loo.mean(axis=0))**2, axis=0))
assert np.all(abs(full - det) < 5 * se)
assert full[8] - 1 > 4 * se[8]          # surface is not Lorentzian
rel_raw, rel_bin = se[13] / full[13], se[5] / full[5]
assert rel_raw > 2 * rel_bin            # binning is what tames the noise

# --- neglected effects
foil, blur, jitter, aniso = 10.0, 0.3, 0.05, 1.2
pg = np.linspace(0, 80, 8001)[None, :]
qg = np.geomspace(0.2, 12, 80)
ktot = np.hypot(qg[:, None], pg)


def as_function(values):
    sp = CubicSpline(np.log(qg), np.log(values))
    return lambda q: np.exp(sp(np.log(q)))


thick = trapezoid(surface(ktot) * np.sinc(pg * foil / (2 * np.pi))**2,
                  pg[0], axis=1) / np.pi
kap = np.hypot(1 / lam, qg[40])
check = quad(lambda y: 2 / foil**2 * (foil - y) * rms**2 * 2 * y / lam
             * k1(kap * y) / kap, 0, foil)[0]
assert np.isclose(thick[40], check, rtol=1e-3)
foil_fun = as_function(thick)
foil_inv = invert(foil_fun, 1.0, qg[-1], 4000)[0] / surface(1.0)
foil_direct = foil * foil_fun(1.0) / surface(1.0)
foil_exp = exponent(qg, thick)[0]
assert abs(foil_direct - 1) < abs(foil_inv - 1) and foil_exp > 1.3
foil_rms = np.sqrt(quad(lambda y: 2 / foil**2 * (foil - y) * rms**2
                        * np.exp(-y / lam), 0, foil)[0])

soft = trapezoid(surface(ktot) * np.exp(-(ktot * blur)**2),
                 pg[0], axis=1) / np.pi
blur_ratio = invert(as_function(soft), 2.0, qg[-1], 4000)[0] / surface(2.0)
assert np.isclose(blur_ratio, np.exp(-(2 * blur)**2), rtol=1e-2)

floor = invert(lambda q: jitter**2 * pix * np.sinc(q * pix / 2 / np.pi)**2,
               4.0, qbin[-1])[0] / surface(4.0)


def elliptic(kx, ky):
    return (2 * np.pi * rms**2 * lam**2 * aniso
            / (1 + (kx * lam)**2 + (ky * lam * aniso)**2)**1.5)


for kx in (0.5, 2.0):                   # line cut is blind to the y length
    cut = quad(lambda ky: elliptic(kx, ky), 0, np.inf)[0] / np.pi
    assert np.isclose(cut, profile(kx), rtol=1e-5)
aniso_ratio = invert(profile, 1.0, 100, 20000)[0] / elliptic(1.0, 0.0)
total5, tail5 = invert(profile, 5.0, qbin[-1])

dos = 2 * valleys / (2 * np.pi * h2m)
kt = const.k * temp / const.e
fermi0 = density / dos
mu = kt * np.log(np.expm1(density / (dos * kt)))
en = np.linspace(1e-4, max(mu, 0) + 20 * kt, 1500)
occ = 1 / (np.exp((en - mu) / kt) + 1)
wt = en * occ * (1 - occ)
inv_w = np.array([1 / transport(surface, np.sqrt(2 * e / h2m)) for e in en])
w_warm = np.sum(wt) / np.sum(wt * inv_w)
qscr = const.e / const.epsilon_0 * 1e9 * dos / (2 * eps_mean)


def screened(spectrum):
    return lambda q: spectrum(q) * (q / (q + qscr))**2


w_scr = transport(screened(surface), kf)
lor_bare = transport(lorentz2d, kf) / w_true
lor_scr = transport(screened(lorentz2d), kf) / w_scr

print(f"rms height {rms} nm, correlation length {lam} nm, pixel {pix} nm")
print(f"surfaces {nsurf}, side {size*pix:.1f} nm, scan {npt*pix:.1f} nm")
print(f"scans per surface {size*size//npt}, log bins {len(qbin)}")
print(f"lowest, highest bin {qbin[0]:.3f}, {qbin[-1]:.2f} 1/nm")
print(f"rms height of the random surfaces {np.sqrt(np.mean(heights2)):.4f} nm")
print(f"S1(0) {profile(0):.4f} nm^3, S2(0) {surface(0):.4f} nm^4")
print("k (1/nm), S2 exact, S2 recovered, standard error (nm^4)")
for i, k in enumerate(kout):
    print(f"  {k:.1f}  {surface(k):.5f}  {full[i]:.5f}  {se[i]:.5f}")
print(f"profile exponent {full[10]:.3f} +- {se[10]:.3f}")
print(f"surface exponent {full[8]:.3f} +- {se[8]:.3f}")
print(f"fitted length, profile {full[11]:.3f} +- {se[11]:.3f} nm")
print(f"fitted length, surface {full[9]:.3f} +- {se[9]:.3f} nm")
print(f"noise-free exponents: profile {det[10]:.4f}, surface {det[8]:.4f}")
print(f"largest noise-free bias of S2 {100*bias:.2f} %")
print(f"relative error at 3/nm: raw {100*rel_raw:.2f} %, "
      f"binned {100*rel_bin:.2f} %")
print(f"zeta(-1/2) {zeta:.5f}")
print(f"order, nodes uniform in q {order_q:.3f}; in s {order_s:.3f}")
print(f"error over leading law (uniform q) {err_q[1]/law_q[1]:.4f}")
print(f"inadmissible spectrum returns {forbidden:.4f} (unit length)")
print(f"sheet density {density*1e14:.1e} cm^-2, mass {mass} m0")
print(f"Fermi wave number {kf:.4f} 1/nm, 2kF {2*kf:.4f} 1/nm")
print(f"W exact {w_true:.5f} nm^4")
print(f"W recovered {full[12]:.5f} +- {se[12]:.5f} nm^4")
print(f"W with Lorentzian surface / W exact: bare {lor_bare:.3f}, "
      f"screened {lor_scr:.3f}")
print(f"Fermi energy at 0 K {1e3*fermi0:.1f} meV, kT {1e3*kt:.1f} meV")
print(f"W at {temp:.0f} K / W at kF {w_warm/w_true:.3f}")
print(f"screening wave number {qscr:.3f} 1/nm, "
      f"W screened / bare {w_scr/w_true:.4f}")
print(f"foil {foil} nm: averaged rms {foil_rms:.4f} nm")
print(f"foil: fitted profile exponent {foil_exp:.3f}")
print(f"foil, k=1/nm: inverted / exact {foil_inv:.3f}, "
      f"t*S1 / exact {foil_direct:.3f}")
print(f"blur {blur} nm: S2 ratio at 2/nm {blur_ratio:.3f}")
print(f"height noise {jitter} nm: added S2 at 4/nm, cutoff at highest bin, {100*floor:.2f} %")
print(f"y length {aniso} x longer: recovered / exact {aniso_ratio:.3f}")
print(f"alias excess of S1 at {qall[ialias]:.2f} 1/nm "
      f"{100*alias_excess:.1f} %")
print(f"extrapolated tail share of S2 at 5/nm {100*tail5/total5:.1f} %")
print("checks complete")
```

Output:

```
rms height 0.25 nm, correlation length 1.5 nm, pixel 0.2 nm
surfaces 40, side 204.8 nm, scan 102.4 nm
scans per surface 2048, log bins 16
lowest, highest bin 0.123, 8.80 1/nm
rms height of the random surfaces 0.2500 nm
S1(0) 0.1875 nm^3, S2(0) 0.8836 nm^4
k (1/nm), S2 exact, S2 recovered, standard error (nm^4)
  0.3  0.67006  0.69583  0.02841
  0.5  0.45239  0.44019  0.00999
  0.8  0.23182  0.23420  0.00391
  1.2  0.10120  0.10097  0.00072
  2.0  0.02794  0.02762  0.00015
  3.0  0.00902  0.00902  0.00004
  4.0  0.00393  0.00393  0.00001
  5.0  0.00204  0.00205  0.00000
profile exponent 0.999 +- 0.001
surface exponent 1.492 +- 0.003
fitted length, profile 1.498 +- 0.008 nm
fitted length, surface 1.524 +- 0.012 nm
noise-free exponents: profile 0.9998, surface 1.4987
largest noise-free bias of S2 0.94 %
relative error at 3/nm: raw 3.71 %, binned 0.44 %
zeta(-1/2) -0.20789
order, nodes uniform in q 1.496; in s 2.000
error over leading law (uniform q) 0.9943
inadmissible spectrum returns -1.5014 (unit length)
sheet density 1.0e+13 cm^-2, mass 0.19 m0
Fermi wave number 0.5605 1/nm, 2kF 1.1210 1/nm
W exact 0.18684 nm^4
W recovered 0.18747 +- 0.00125 nm^4
W with Lorentzian surface / W exact: bare 1.635, screened 1.741
Fermi energy at 0 K 63.0 meV, kT 25.9 meV
W at 300 K / W at kF 0.696
screening wave number 1.841 1/nm, W screened / bare 0.0999
foil 10.0 nm: averaged rms 0.1263 nm
foil: fitted profile exponent 1.491
foil, k=1/nm: inverted / exact 0.291, t*S1 / exact 0.894
blur 0.3 nm: S2 ratio at 2/nm 0.698
height noise 0.05 nm: added S2 at 4/nm, cutoff at highest bin, 2.79 %
y length 1.2 x longer: recovered / exact 0.833
alias excess of S1 at 7.98 1/nm 24.4 %
extrapolated tail share of S2 at 5/nm 8.9 %
checks complete
```
